# Why Unequal Masses Make Tunnelling Depend on Transverse Momentum

**Question.** An electron in a semiconductor well meets a flat barrier whose effective mass is heavier than that of the well. The barrier potential varies along the growth direction $z$ alone, so one might expect the transmission to depend on the energy of motion along $z$ and on nothing else. Why does the momentum parallel to the layers matter too, in which direction does it act, and how much does it change the current of a device?

**Answer.**

## The mechanism: one momentum, two kinetic energies

Take a barrier of height $V_0$ and width $d$ between two identical wells. The effective mass $m(z)$ is $m_w$ in the wells and $m_b$ in the barrier, and both bands are isotropic and parabolic. Energies are measured from the band edge of the well. The algebra is in atomic units, with masses in units of the free-electron mass. A Hamiltonian that conserves current when the mass varies is

$$H=-\tfrac12\,\nabla\cdot\frac{1}{m(z)}\nabla+V(z).$$

Neither $m$ nor $V$ depends on the in-plane position $\boldsymbol\rho$. Hence $H$ commutes with in-plane translations, and the in-plane wavevector $\mathbf k$ is conserved. Insert $\psi=e^{i\mathbf k\cdot\boldsymbol\rho}\chi(z)$. The in-plane derivatives pass through $1/m(z)$ and give $-k^2$, so

$$-\frac12\frac{d}{dz}\left(\frac1{m(z)}\frac{d\chi}{dz}\right)+\left[V(z)+\frac{k^2}{2m(z)}\right]\chi=E\chi .$$

The motion along $z$ takes place in the potential in square brackets, which contains the in-plane kinetic energy. That energy is $k^2/2m_w$ in the well and $k^2/2m_b$ in the barrier. If the masses were equal it would be a constant and would drop out. If the barrier mass is heavier, the same momentum costs less kinetic energy inside the barrier. The total energy is fixed, so the difference becomes available to the motion along $z$.

## The effective barrier

In the well the total energy is

$$E=E_z+\frac{k^2}{2m_w},\qquad E_z=\frac{k_z^2}{2m_w}.$$

In the barrier the equation reads $\chi''=\kappa^2\chi$, with

$$\kappa^2=2m_b\left(V_0+\frac{k^2}{2m_b}-E\right).$$

Replace $E$ by its value in the well and collect the two terms in $k^2$:

$$\kappa^2=2m_b\,(V_0-\delta-E_z),\qquad \delta=\frac{k^2}{2}\left(\frac1{m_w}-\frac1{m_b}\right).$$

With $E_\parallel=k^2/2m_w$, the transverse energy in the well, this is

$$\delta=E_\parallel\left(1-\frac{m_w}{m_b}\right).$$

For $m_b>m_w$, an electron of given $E_z$ sees a barrier lowered by $\delta$. For $m_b=m_w$ there is no shift, and for $m_b<m_w$ the barrier is raised. As $m_b/m_w$ grows, $\delta$ approaches $E_\parallel$, so that nearly all the transverse energy helps the electron across. The electron tunnels as long as $E_z+\delta<V_0$; beyond that it passes over the barrier.

The words "of given $E_z$" are essential. The expression for $\kappa^2$ can also be written

$$\kappa^2=2m_b(V_0-E)+k^2 .$$

At fixed total energy, a larger $k$ therefore makes the wave decay faster, whatever the masses. The two statements agree: raising $k$ at fixed $E_z$ adds energy to the electron, whereas raising $k$ at fixed $E$ takes energy away from its longitudinal motion.

## From decay constant to transmission

The transmission also depends on how well the waves match at the interfaces. Integrating the equation for $\chi$ over a vanishing interval across an interface shows that $v=\chi'/m$ is continuous, as is $\chi$ itself. Let the incident wave have amplitude 1, the reflected wave $\rho$, and the transmitted wave $t\,e^{ik_z(z-d)}$. At $z=d$ we have $\chi=t$ and $v=ik_zt/m_w$. Inside the barrier, the solution with these end values is

$$\chi(z)=t\cosh\kappa(d-z)-\frac{m_b}{\kappa}\frac{ik_z}{m_w}\,t\,\sinh\kappa(d-z).$$

Define $r=k_zm_b/m_w$, $C=\cosh\kappa d$ and $S=\sinh\kappa d$. At $z=0$ this solution and its derivative give

$$\chi(0)=1+\rho=t\left(C-i\frac r\kappa S\right),$$

$$\frac{m_w}{ik_z}v(0)=1-\rho=t\left(C+i\frac\kappa r S\right).$$

Adding the two lines removes $\rho$:

$$\frac1t=C+\frac i2\left(\frac\kappa r-\frac r\kappa\right)S .$$

The wells are identical, so the transmission is $T=|t|^2$. With $C^2=1+S^2$ and $1+\frac14(a-1/a)^2=\frac14(a+1/a)^2$,

$$\frac1T=1+\frac14\left(\frac\kappa r+\frac r\kappa\right)^2\sinh^2\kappa d .$$

**Fixed $E_z$.** Here $r$ is fixed and $k$ enters through $\kappa$. The right-hand side contains the square of

$$\frac{\kappa\sinh\kappa d}{r}+r\,\frac{\sinh\kappa d}{\kappa}.$$

The first term increases with $\kappa$. So does the second, because the derivative of $\sinh(\kappa d)/\kappa$ has the sign of $\kappa d-\tanh\kappa d$, which is positive. A smaller $\kappa$ therefore means a larger $T$. For $m_b>m_w$, the transmission rises with $k$ throughout the tunnelling regime, for any barrier width.

**Fixed $E$.** Now $\kappa$ rises with $k$ while $k_z$, and with it $r$, falls. If $r<\kappa$ at $k=0$, the ratio $\kappa/r$ starts above 1 and grows. Then $\kappa/r+r/\kappa$ grows as well, and $T$ falls. If $r>\kappa$ the matching can at first improve. Since $\sinh(\kappa d)/\kappa$ grows with $\kappa$, $T$ can rise only if $r+\kappa^2/r$ falls. The derivative of this sum with respect to $k^2$ is

$$\frac1r\left[1-\frac{m_b^2}{2m_w^2}\left(1-\frac{\kappa^2}{r^2}\right)\right],$$

which can be negative only for $m_b>\sqrt2\,m_w$. Even then the faster decay wins once the barrier is thick enough, and how thick depends on the mass ratio. With $\kappa$ taken at $k=0$, a scan over energies and widths finds a rise only for $\kappa d<0.25$ when $m_b/m_w=1.57$, but up to $\kappa d\approx4.7$ when the ratio is 5.

**Thick barrier.** When $\kappa d\gg1$, $\sinh\kappa d\approx e^{\kappa d}/2$ and

$$T\approx\frac{16}{(\kappa/r+r/\kappa)^2}\,e^{-2\kappa d}.$$

Let $\kappa_0$ be the decay constant at $k=0$ and the same $E_z$. For $\delta\ll V_0-E_z$, expanding the square root gives $\kappa\approx\kappa_0-m_b\delta/\kappa_0$. If the change of the prefactor is neglected, then

$$\ln\frac{T(k)}{T(0)}\approx\frac{2m_bd\,\delta}{\kappa_0}=\kappa_0d\,\frac{\delta}{V_0-E_z},$$

where the last step uses $2m_b=\kappa_0^2/(V_0-E_z)$. A small fractional lowering is multiplied by the large number $\kappa_0d$.

## Numbers for one electron

Consider a GaAs / Ga$_{0.5}$In$_{0.5}$P / GaAs barrier, described by rough values: $m_w=0.07$, $m_b=0.11$, $V_0=0.20$ eV and $d=100$ Å (10 nm). The electron has $E_z=0.010$ eV and $E_\parallel=0.025$ eV. In the barrier the same in-plane momentum carries $0.025\times0.07/0.11=0.0159$ eV, so

$$\delta=0.0250-0.0159=0.0091\ \text{eV}.$$

In these units $\hbar^2/2m_e=3.81$ eV Å$^2$. At $k=0$,

$$\kappa_0=\sqrt{\frac{0.11\times0.190}{3.81}}=0.0741\ \text{Å}^{-1},$$

and with the transverse momentum present $\kappa=0.0723$ Å$^{-1}$. The thick-barrier rule gives

$$\ln\frac{T(k)}{T(0)}\approx7.41\times\frac{0.0091}{0.190}=0.354,$$

a gain of 1.43. The full formula gives $T(0)=4.16\times10^{-7}$ and $T(k)=6.21\times10^{-7}$, a gain of 1.49. Most of the difference lies in the matching factor: with $r=0.0213$ Å$^{-1}$, $(\kappa/r+r/\kappa)^2$ falls by about 4 % as $\kappa$ decreases. A barrier lowered by less than 5 % thus transmits about half as much again.

Now compare with an electron of the same total energy, 0.035 eV, moving straight at the barrier. Its transmission is $3.03\times10^{-6}$, so the oblique electron transmits 0.20 times as much. The exponential contributes $e^{-200(0.0723-0.0690)}\approx0.52$. The matching factor contributes about 0.39, because the oblique electron has the smaller $k_z$.

These statements were tested by solving the scattering problem on a two-dimensional grid without assuming that $k$ is conserved. With a uniform barrier, the transmitted wave kept its $k$. The lowering read from the decay of the wave was 0.0091 eV, and the transmissions differed from the formula by at most 0.22 % of its value. At fixed $E_z$ and $E_\parallel$, the gain was 0.74 for a barrier mass of 0.05, 1.00 for 0.07 and 1.49 for 0.11. The mass difference is therefore the cause, and its sign sets the direction.

Conservation of $k$ needs a uniform barrier. When the height was given an in-plane cosine ripple of amplitude 10 % and period $2\pi/k=293$ Å, 9.9 % of the transmitted flux left with a different $k$.

## From one electron to the current

A contact supplies electrons with many values of $k$. Counting two spins, the current density from the difference between the occupations $f_L$ and $f_R$ of the two contacts is

$$J=2e\int_{k_z>0}\frac{d^2k\,dk_z}{(2\pi)^3}\,\frac{k_z}{m_w}\,T\,(f_L-f_R).$$

At fixed $k$, $(k_z/m_w)\,dk_z=dE$. At zero temperature and small bias $U$, $f_L-f_R=eU\,\delta_D(E-E_F)$, where $\delta_D$ is the Dirac function. Restoring $\hbar$, which turns $1/2\pi$ into $1/h$, the conductance per area is

$$\frac GA=\frac{2e^2}{h}\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\,T(E_F,k).$$

A simpler model uses the transmission at $k=0$ for every electron with the same $E_z$. It drops $\delta$. With $E_z=E_F-k^2/2m_w$, the two models have

$$\kappa^2=\kappa_F^2+k^2\quad\text{(with }\delta),\qquad \kappa^2=\kappa_F^2+\frac{m_b}{m_w}k^2\quad\text{(without)},$$

where $\kappa_F^2=2m_b(V_0-E_F)$. They agree at $k=0$, but for $m_b>m_w$ the simpler model cuts off oblique electrons too strongly. For small $k$, the exponential becomes

$$e^{-2\kappa d}\approx e^{-2\kappa_Fd}\,e^{-\alpha k^2},\qquad \alpha=\frac d{\kappa_F}\quad\text{or}\quad\frac{m_b}{m_w}\frac d{\kappa_F}.$$

If the barrier is so thick that $\kappa_F/d\ll k_F^2$, the upper limit of the integral does not matter and the prefactor keeps its value at $k=0$. Each integral over $\mathbf k$ is then $\pi/\alpha$, and the ratio of the two conductances tends to $m_b/m_w$. For the present masses the limit is 1.571; the full integrals give 1.547 at 1500 Å and 1.560 at 3000 Å.

The 100 Å barrier is not in this limit. Take $E_F=0.035$ eV, which corresponds to $5.5\times10^{17}$ electrons per cm$^3$. Then $k_F^2=6.4\times10^{-4}$ Å$^{-2}$, while $\kappa_F/d=6.9\times10^{-4}$ Å$^{-2}$. The Fermi circle ends before the exponential has fallen far. The full result is

$$\frac GA=51.6\ \text{S/cm}^2,$$

against 43.7 S/cm$^2$ without $\delta$, a ratio of 1.18. This is much less than the single-electron gain of 1.49, because the current is an average that includes electrons with little transverse momentum. The matching factor strengthens their weight, since it suppresses transmission as $k_z\to0$.

## Temperature

At 77 K, with the electron density held fixed, the conductance rises to 68 S/cm$^2$ and the ratio to 1.23. The share passing over the barrier is below one part in a million, so this is still tunnelling, assisted by the thermal spread of energies.

At 300 K the conductance is about $1.7\times10^4$ S/cm$^2$, and 88 % of it passes over the barrier. The mass difference still acts. Suppose that every electron with $E_z+\delta>V_0$ crosses, that no other does, and that the occupation is a Boltzmann factor. At given $E_\parallel$ the threshold in total energy is

$$E=V_0-\delta+E_\parallel=V_0+\frac{m_w}{m_b}E_\parallel .$$

At small bias $f_L-f_R=-eU\,\partial f/\partial E$, and its integral over all energies above the threshold is $eU$ times the occupation at the threshold. Apart from a constant factor, integrating this occupation over $E_\parallel$ gives

$$\int_0^\infty dE_\parallel\,e^{-(m_w/m_b)E_\parallel/k_BT_e}=\frac{m_b}{m_w}k_BT_e,$$

where $T_e$ is the temperature. Without $\delta$ the integral is $k_BT_e$. The ratio is again $m_b/m_w=1.57$. The upper limit may be taken as infinite because $V_0\gg k_BT_e$.

The computed ratio at 300 K is 1.62, slightly above this estimate, which leaves out both tunnelling and reflection above the barrier. The estimate is good for the ratio but not for the conductances: the full values are only 0.46 (with $\delta$) and 0.45 (without) of the step-barrier values, and these reductions nearly cancel in the ratio.

## How far the model can be trusted for the real structure

The density is ordinary, but the barrier mass of 0.11 is on the high side: measured values for this alloy lie nearer 0.09, and the GaAs mass is 0.067. With masses of 0.067 and 0.092, at the same $E_z$, $E_\parallel$ and density, the gain is 1.32 instead of 1.49 and the zero-temperature conductance ratio is 1.13 instead of 1.18. The barrier height is less certain, since the band offset depends on the atomic ordering of the alloy, and 0.20 eV is towards the high side. The assumption of parabolic bands also matters strongly for the effect itself.

In the simplest correction, a conduction band edge $E_c$ is coupled to a valence band edge $E_v=E_c-E_g$ by a momentum matrix element $P$, so that $(E-E_c)(E-E_v)=P^2K^2$ for total wavevector $K$. Matching the band-edge mass $m$ fixes $P^2=E_g/2m$. With $K^2=k_z^2+k^2$ in the well and $K^2=k^2-\kappa^2$ in the barrier,

$$E\left(1+\frac E{E_{g,w}}\right)=\frac{k_z^2+k^2}{2m_w},$$

$$\kappa^2=k^2+2m_b(V_0-E)\left(1-\frac{V_0-E}{E_{g,b}}\right).$$

Differentiate at fixed $k_z$. The first line gives $dE/dk^2=1/[2m_w(1+2E/E_{g,w})]$, and the second then gives

$$\frac{d\kappa^2}{dk^2}=1-\frac{m_b}{m_w}\,\frac{1-2(V_0-E)/E_{g,b}}{1+2E/E_{g,w}}.$$

With parabolic bands this is $1-1.57=-0.57$. With rough gaps of 1.5 and 2.0 eV, and $E=0.035$ eV, it is $-0.25$. Below its band edge the barrier behaves as if its mass were lighter, and above its band edge the well behaves as if its mass were heavier. Together these changes remove more than half of the effect. The full two-band transmission, with the interface masses also made energy dependent, gives a gain of 1.20 instead of 1.49 and a zero-temperature conductance ratio of 1.08 instead of 1.18. At 77 K and 300 K the ratios become 1.10 and 1.26 instead of 1.23 and 1.62. The conductance itself also changes: at 77 K it is 102 S/cm$^2$ instead of 68 S/cm$^2$. In this two-band model, at fixed $k_z$, the decay constant falls with $k$ only while the last fraction, multiplied by $m_b/m_w$, exceeds 1. For the present values this holds at all energies below the barrier top, where $d\kappa^2/dk^2$ stays between $-0.26$ and $-0.24$. With masses of 0.067 and 0.092 it is only about $-0.09$, and the two-band gain and zero-temperature conductance ratio shrink to 1.07 and 1.03. For these masses with a barrier of 0.3 eV and gaps of 1.5 and 1.9 eV, the sign reverses.

Bias is a separate limit. A drop of 10 mV across the barrier, a field of 0.010 MV/cm, multiplies the exponential factor of the transmission at $E_F$ and $k=0$ by 1.24 when the height on the emitter side is held fixed. The current changes much less than this factor suggests, because the electrons that carry it have energies between $E_F-eU$ and $E_F$, and those below $E_F$ transmit less. In this symmetric structure, reversing the bias only reverses the current, so the two effects cancel to first order in $U$. Integrating the zero-temperature current through the tilted barrier gives a $J/U$ that is 3 % below its small-bias value at 10 mV and 9 % below at 20 mV. Alloy disorder and rough interfaces also mix different $k$, by an amount not computed here for the real structure. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
INPUTS (rough, GaAs / Ga0.5In0.5P regime)
well mass, barrier mass: 0.07, 0.11 electron masses
barrier height: 0.200 eV
barrier width: 100 angstrom = 10 nm
Fermi energy: 0.035 eV
electron density: 5.51e+17 cm^-3
longitudinal, transverse energy: 0.010, 0.025 eV
gaps for two-band check: 1.5, 2.0 eV
ONE ELECTRON
k_z, k in the well: 0.01355, 0.02143 1/angstrom
transverse energy in barrier: 0.01591 eV
barrier lowering delta: 0.00909 eV = 9.09 meV
effective barrier height: 0.19091 eV
kappa, same E_z, k=0: 0.07406 1/angstrom
kappa, with k: 0.07227 1/angstrom
kappa, same total E, k=0: 0.06902 1/angstrom
r at Fermi energy, k=0: 0.03985 1/angstrom
T, same E_z, k=0: 4.1635e-07
T, with k: 6.2117e-07
T, same total E, k=0: 3.0345e-06
gain T(k)/T(0) at fixed E_z: 1.4920
gain from exponent rule: 1.4253
T(k)/T(0) at fixed total E: 0.2047
LATTICE SCATTERING
lowering read from decay: 0.00906 eV
gain at fixed E_z, barrier mass 0.05: 0.7363
gain at fixed E_z, barrier mass 0.07: 1.0000
gain at fixed E_z, barrier mass 0.11: 1.4898
largest error of T against formula: 0.22 %
share sent to other k, 10 % height ripple: 9.85 %
CONDUCTANCE PER AREA, ZERO TEMPERATURE
with transverse dependence: 51.62 S/cm^2
with T(E_z) alone: 43.73 S/cm^2
ratio: 1.1804
ratio at 1500 angstrom: 1.5466
ratio at 3000 angstrom: 1.5602
thick-barrier limit m_b/m_w: 1.5714
NEGLECTED EFFECTS
two-band gain at fixed k_z: 1.2010
two-band conductance ratio: 1.0796
chemical potential at 77 K, 300 K: 0.0339, 0.0150 eV
conductance at 77 K, 300 K: 68.49, 1.652e+04 S/cm^2
conductance ratio at 77 K, 300 K: 1.2287, 1.6196
over-barrier share at 77 K: 2.66e-05 %
over-barrier share at 300 K: 88.1 %
bias for tilt estimate: 0.010 V
field in barrier at that bias: 0.010 MV/cm
tilt factor on T at Fermi energy, k=0: 1.2353
```
